# Ridley's Third-Body Exclusion for Ionised Impurities and Its Weak-Screening Limit: test program

```python
"""Third-body exclusion for ionised-impurity scattering.

Result under test: if a carrier of speed v is scattered, in each path length a,
only by the impurity of smallest impact parameter b, the total rate W = N v sigma
becomes W_R = (v/a) [1 - exp(-a W / v)].  The momentum-relaxation rate needs the
factor exp(-pi N a b^2) inside the angular integral and has its own closed form.

Symbols: N ionised-impurity density, n electron density, a mean nearest-neighbour
distance, k wave number, q0 inverse Debye length, R = e^2/(kappa m v^2),
eps = (q0/2k)^2, c = pi N a R^2, x = sin^2(theta/2).
Internal units: eV, nm, s; e2 is the Gaussian e^2 in eV nm.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.spatial import cKDTree
from scipy.special import exp1, gamma, spherical_jn, spherical_yn

rng = np.random.default_rng(12345)
hbar = sc.hbar / sc.e
e2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
CM3 = 1e-21                       # cm^-3 to nm^-3

# Rough typical values for GaAs
mass_ratio, kappa, kappa_inf = 0.067, 12.9, 10.9
gap, E_LO = 1.5, 0.036            # eV
deform, c_long, K2_piezo = 8.0, 1.4e11, 0.0037   # eV, Pa, dimensionless
T, N_cm, n_cm = 77.0, 1e16, 2e15

m = mass_ratio * sc.m_e / sc.e * 1e-18           # eV s^2 / nm^2
kT = sc.k * T / sc.e
N = N_cm * CM3
g2 = e2 / kappa
a_B = hbar**2 / (m * g2)
a = gamma(4 / 3) * (4 * np.pi * N / 3) ** (-1 / 3)


def inverse_debye(n_cm3):
    return np.sqrt(4 * np.pi * g2 * n_cm3 * CM3 / kT)


def kinematics(E, n_cm3):
    """Return k, v, R, eps."""
    k = np.sqrt(2 * m * E) / hbar
    return k, hbar * k / m, g2 / (2 * E), (inverse_debye(n_cm3) / (2 * k)) ** 2


def sigma_total(R, eps):
    return np.pi * R**2 / (eps * (1 + eps))


def sigma_m_bh(R, eps):
    return 2 * np.pi * R**2 * (np.log1p(1 / eps) - 1 / (1 + eps))


def sigma_m_excl(R, eps, spacing):
    c = np.pi * N * spacing * R**2
    A, B = c / (1 + eps), c / eps
    return 2 * np.pi * R**2 * (np.exp(A) * (exp1(A) - exp1(B))
                               - eps / c * (1 - np.exp(A - B)))


def excluded_rate(W, v, spacing):
    return v / spacing * (1 - np.exp(-spacing * W / v))


E0 = 3 * kT
k0, v0, R0, eps0 = kinematics(E0, n_cm)
q0 = inverse_debye(n_cm)
c0 = np.pi * N * a * R0**2
W0 = N * v0 * sigma_total(R0, eps0)
WR0 = excluded_rate(W0, v0, a)
mu0 = a * W0 / v0
Wm_bh0 = N * v0 * sigma_m_bh(R0, eps0)
Wm_ex0 = N * v0 * sigma_m_excl(R0, eps0, a)

# --- Mean nearest-neighbour distance from random points in a periodic box
points = 40000
box = (points / N) ** (1 / 3)
pos = rng.random((points, 3)) * box
near = cKDTree(pos, boxsize=box).query(pos, k=2)[0][:, 1]
assert abs(near.mean() / a - 1) < 0.01


# --- Angular quadrature from the Born matrix element, exclusion area done numerically
def born_ring(th):
    """Born cross-section per unit polar angle."""
    q2 = (2 * k0 * np.sin(th / 2)) ** 2
    return 2 * np.pi * np.sin(th) * (2 * m * g2 / hbar**2 / (q2 + q0**2)) ** 2


def angular(weight, reverse=False):
    def integrand(th):
        lo, hi = (0, th) if reverse else (th, np.pi)
        area = quad(born_ring, lo, hi, epsrel=1e-8, limit=200)[0]
        return weight(th) * born_ring(th) * np.exp(-N * a * area)
    return N * v0 * quad(integrand, 0, np.pi, epsrel=1e-6, limit=200)[0]


one = lambda th: 1.0
loss = lambda th: 1 - np.cos(th)
assert abs(N * v0 * quad(born_ring, 0, np.pi, limit=200)[0] / W0 - 1) < 1e-6
bh_quad = N * v0 * quad(lambda t: loss(t) * born_ring(t), 0, np.pi, limit=200)[0]
assert abs(bh_quad / Wm_bh0 - 1) < 1e-6
assert abs(angular(one) / WR0 - 1) < 1e-5
assert abs(angular(loss) / Wm_ex0 - 1) < 1e-5
# Ordering of angles with b: irrelevant to the total, decisive for momentum loss
assert abs(angular(one, True) / WR0 - 1) < 1e-5
Wm_reversed = angular(loss, True)
assert abs(Wm_reversed / Wm_ex0 - 1) > 0.2
# Total-rate formula wrongly applied to the momentum rate
Wm_short0 = excluded_rate(Wm_bh0, v0, a)
assert abs(Wm_short0 / Wm_ex0 - 1) > 0.05

# --- Random impurities in slabs of thickness a; the carrier passes the centre
slabs = 400000
b2_max = sigma_total(R0, eps0) / np.pi
side = 2.2 * np.sqrt(b2_max)
counts = rng.poisson(N * a * side**2, slabs)
xy = (rng.random((counts.sum(), 2)) - 0.5) * side
b2 = (xy**2).sum(axis=1)
filled = counts[counts > 0]
starts = np.concatenate(([0], np.cumsum(filled)[:-1]))
closest = np.minimum.reduceat(b2, starts)


def momentum_loss(b_squared):
    x = 1 / (b_squared / R0**2 + 1 / (1 + eps0)) - eps0
    return np.where(b_squared < b2_max, 2 * x, 0.0)


per_time = v0 / (a * slabs)
mc_total = per_time * np.count_nonzero(closest < b2_max)
mc_mom = per_time * momentum_loss(closest).sum()
mc_all = per_time * momentum_loss(b2).sum()
assert abs(mc_total / WR0 - 1) < 0.01
assert abs(mc_mom / Wm_ex0 - 1) < 0.03
assert abs(mc_all / Wm_bh0 - 1) < 0.03     # all centres: Brooks-Herring again

# --- Unscreened link between b and angle from the classical orbit integral
for b in (0.5 * R0, 2 * R0, 8 * R0):
    u_max = (np.sqrt(R0**2 + b**2) - R0) / b**2

    def orbit(s):
        u = u_max * (1 - s * s)
        # radial factor divided by s^2, written without cancellation
        rest = u_max * (2 * R0 + b**2 * (u_max + u))
        return 2 * u_max / np.sqrt(rest)
    angle = np.pi - 2 * b * quad(orbit, 0, 1)[0]
    assert abs(b * np.tan(angle / 2) / R0 - 1) < 1e-6


# --- Weak-screening limit by direct quadrature in ln x
def reduced_mom(c, eps):
    """sigma_m / (2 pi R^2) with exclusion."""
    def f(t):
        x = np.exp(t)
        return (x / (x + eps)) ** 2 * np.exp(-c * (1 / (x + eps) - 1 / (1 + eps)))
    return quad(f, -30, 0, epsabs=1e-12, epsrel=1e-11, limit=400)[0]


g0 = np.exp(c0) * exp1(c0)
assert abs(reduced_mom(c0, 0.0) / g0 - 1) < 1e-7
small = 0.01 * c0
slope = (reduced_mom(c0, 0.0) - reduced_mom(c0, small)) / small
assert abs(slope / (1 / c0 - 1 + c0 * g0) - 1) < 1e-3
b_eq = np.sqrt(np.exp(-np.euler_gamma) / (np.pi * N * a))
assert abs(reduced_mom(c0, 0.0) - np.log(b_eq**2 / R0**2)) < 2 * c0 * np.log(1 / c0)
reversal = 2 * 100 * reduced_mom(100.0, 0.0)   # momentum rate in units of v/a
assert 1.97 < reversal < 2.0
# Dilute limit: a very short exclusion length restores Brooks-Herring
assert abs(sigma_m_excl(R0, eps0, 1e-4 * a) / sigma_m_bh(R0, eps0) - 1) < 1e-3


# --- Partial waves for the screened potential (renormalised Numerov)
def partial_waves(strengths, l_max=90, h=0.1):
    l = np.arange(l_max + 1)[None, :]
    s = np.array(strengths)[:, None]           # positive: attractive
    steps = int(12 / q0 / h)

    def t_of(i):
        r = i * h
        Q = k0**2 - l * (l + 1) / r**2 + s * (2 / a_B) * np.exp(-q0 * r) / r
        return np.minimum(-h * h / 12 * Q, 0.5)
    inv = np.zeros((len(strengths), l_max + 1))
    for i in range(1, steps + 1):
        t = t_of(i)
        ratio = (2 + 10 * t) / (1 - t) - inv
        inv = np.where(t > 0.1, 0.0, 1 / ratio)
    rho = ratio * (1 - t) / (1 - t_of(steps + 1))
    z0, z1 = k0 * h * steps, k0 * h * (steps + 1)
    j0, j1 = z0 * spherical_jn(l, z0), z1 * spherical_jn(l, z1)
    y0, y1 = z0 * spherical_yn(l, z0), z1 * spherical_yn(l, z1)
    d = np.arctan((j1 - rho * j0) / (y1 - rho * y0))
    pref = 4 * np.pi / k0**2
    tot = pref * ((2 * l + 1) * np.sin(d) ** 2).sum(axis=1)
    mom = pref * ((l[:, :-1] + 1) * np.sin(d[:, :-1] - d[:, 1:]) ** 2).sum(axis=1)
    return tot, mom


weak = 0.05
pw_tot, pw_mom = partial_waves([1.0, -1.0, weak, -weak])
assert abs(pw_tot[2:].mean() / weak**2 / sigma_total(R0, eps0) - 1) < 0.01
assert abs(pw_mom[2:].mean() / weak**2 / sigma_m_bh(R0, eps0) - 1) < 0.01

# --- Mobility, Maxwell-Boltzmann average
y = np.linspace(0.03, 30, 6001)               # E / kT


def mobility(rate):
    f = y**1.5 * np.exp(-y) / rate
    tau = 4 / (3 * np.sqrt(np.pi)) * np.sum((f[1:] + f[:-1]) / 2 * np.diff(y))
    return tau / m * 1e-14                    # cm^2/(V s)


def rate_bh(n3, E=y * kT):
    k, v, R, eps = kinematics(E, n3)
    return N * v * sigma_m_bh(R, eps)


def rate_ex(n3, spacing=a, E=y * kT):
    k, v, R, eps = kinematics(E, n3)
    return N * v * sigma_m_excl(R, eps, spacing)


k_y, v_y, R_y, _ = kinematics(y * kT, n_cm)
b_cw = 0.5 * N ** (-1 / 3)
mob_cw = mobility(N * v_y * 2 * np.pi * R_y**2 * np.log1p((b_cw / R_y) ** 2))
c_y = np.pi * N * a * R_y**2
mob_limit = mobility(N * v_y * 2 * np.pi * R_y**2 * np.exp(c_y) * exp1(c_y))
mob_bh, mob_ex = mobility(rate_bh(n_cm)), mobility(rate_ex(n_cm))
vel2 = (rng.normal(size=(400000, 3)) ** 2).sum(axis=1) * kT / m
E_s = np.maximum(m * vel2 / 2, 0.03 * kT)
mob_mc = np.mean(vel2 / rate_ex(n_cm, E=E_s)) / (3 * kT) * 1e-14
assert abs(mob_mc / mob_ex - 1) < 0.02

sweep = [1e16, 2e15, 1e14, 1e12, 1e10]
mobs_bh = [mobility(rate_bh(s)) for s in sweep]
mobs_ex = [mobility(rate_ex(s)) for s in sweep]
assert all(np.diff(mobs_bh) < 0)
assert abs(mobs_ex[-1] / mob_limit - 1) < 1e-3
assert mobs_bh[-1] < 0.6 * mobs_ex[-1]


# --- Random potential of uncorrelated impurities, checked in wave-number space
def rms_potential(n3):
    return g2 * np.sqrt(2 * np.pi * N / inverse_debye(n3))


spectrum = quad(lambda p: p * p / (p * p + 1) ** 2, 0, np.inf)[0] / q0
assert abs(np.sqrt(N * 8 * g2**2 * spectrum) / rms_potential(n_cm) - 1) < 1e-6

# --- Sizes of neglected effects
E_y = y * kT
omega = E_LO / hbar
froh = e2 / hbar * np.sqrt(m / (2 * E_LO)) * (1 / kappa_inf - 1 / kappa)
n_ph = 1 / np.expm1(E_LO / kT)
root = np.sqrt(np.maximum(E_y / E_LO - 1, 0))
polar = 2 * froh * omega * np.sqrt(E_LO / E_y) * (
    n_ph * np.arcsinh(np.sqrt(E_y / E_LO)) + (n_ph + 1) * np.arcsinh(root))
c_l = c_long / sc.e * 1e-27
acoustic = deform**2 * kT * m * k_y / (np.pi * hbar**3 * c_l)
piezo = 2 * g2 * K2_piezo * kT * m / (hbar**3 * k_y)
mob_phonon = mobility(rate_ex(n_cm) + polar + acoustic + piezo)
N_c = 2 * (m * kT / (2 * np.pi * hbar**2)) ** 1.5 / CM3
binding = g2 / (2 * a_B)
neutral = 2 * n_cm / N_c * np.exp(binding / kT) * (N_cm + n_cm) / 2


def neutral_ring(x):
    p = 4 * k0**2 * a_B**2 * x
    return 4 * np.pi * 2 * x * 4 * a_B**2 * (8 + p) ** 2 / (4 + p) ** 4


neutral_share = neutral * CM3 * v0 * quad(neutral_ring, 0, 1)[0] / Wm_ex0


def exponent(n3):
    _, v, R, eps = kinematics(E0, n3)
    return a * N * sigma_total(R, eps)


n_cross = brentq(lambda s: exponent(s) - 1, 1e12, 1e18)

print(f"Inputs (rough GaAs): m*/m_e {mass_ratio}, kappa {kappa}, T {T:.0f} K")
print(f"Ionised impurities N {N_cm:.1e}, electrons n {n_cm:.1e} cm^-3")
print(f"Phonon inputs: kappa_inf {kappa_inf}, LO energy {E_LO*1e3:.0f} meV, K^2 {K2_piezo}")
print(f"Deformation potential {deform} eV, elastic constant {c_long:.1e} Pa, gap {gap} eV")
print(f"kT {kT*1e3:.3f} meV; energy E = 3kT {E0*1e3:.2f} meV")
print(f"Mean nearest-neighbour distance a {a:.2f} nm; simulated {near.mean():.2f} nm")
print(f"N^(-1/3) {N**(-1/3):.2f} nm; (2 pi N)^(-1/3) {(2*np.pi*N)**(-1/3):.2f} nm")
print(f"Debye length {1/q0:.2f} nm; effective Bohr radius {a_B:.2f} nm")
print(f"At 3kT: k {k0:.4f} nm^-1, v {v0*1e-7:.3e} cm/s, R {R0:.3f} nm")
print(f"At 3kT: eps {eps0:.3e}, c {c0:.3e}, k*R {k0*R0:.3f}, k*a {k0*a:.2f}")
print(f"Total cross-section {sigma_total(R0, eps0):.1f} nm^2; b_max {np.sqrt(b2_max):.2f} nm")
print(f"Exponent aW/v {mu0:.3f}; ceiling v/a {v0/a:.3e} s^-1")
print(f"Total rate: W {W0:.3e}, W_R {WR0:.3e}, slab simulation {mc_total:.3e} s^-1")
print(f"Momentum rate, Brooks-Herring {Wm_bh0:.3e} s^-1; all-centre simulation {mc_all:.3e}")
print(f"Momentum rate, exclusion {Wm_ex0:.3e} s^-1; closest-centre simulation {mc_mom:.3e}")
print(f"Momentum rate, total-rate formula misapplied {Wm_short0:.3e} s^-1")
print(f"Momentum rate, reversed angular order {Wm_reversed:.3e} s^-1")
print(f"Weak-screening momentum rate at 3kT {N*v0*2*np.pi*R0**2*g0:.3e} s^-1")
print(f"exp(c)E1(c) {g0:.4f}; ln(1/c)-gamma {np.log(b_eq**2/R0**2):.4f}")
print(f"Equivalent cutoff b_eq {b_eq:.2f} nm; half of N^(-1/3) {b_cw:.2f} nm")
print(f"Momentum rate over v/a at c = 100: {reversal:.4f}")
print(f"Electron density where aW/v = 1 at 3kT: {n_cross:.2e} cm^-3")
print("Sweep at N fixed; rates at 3kT in s^-1, mobilities in cm^2/(V s)")
print("n(cm^-3)  aW/v      W         W_R       mob_BH  mob_excl  rms potential(meV)")
for s, mb, mx in zip(sweep, mobs_bh, mobs_ex):
    _, v, R, eps = kinematics(E0, s)
    W = N * v * sigma_total(R, eps)
    print(f"{s:.1e}  {a*W/v:.2e}  {W:.2e}  {excluded_rate(W, v, a):.2e}"
          f"  {mb:7.0f} {mx:7.0f}   {rms_potential(s)*1e3:.2f}")
print(f"Mobility, exclusion, weak-screening limit {mob_limit:.0f} cm^2/(V s)")
print(f"Mobility, Conwell-Weisskopf {mob_cw:.0f} cm^2/(V s)")
print(f"Mobility, example: exclusion {mob_ex:.0f} cm^2/(V s) = {mob_ex*1e-4:.3f} m^2/(V s)")
print(f"Mobility, velocity sampling {mob_mc:.0f} cm^2/(V s)")
print(f"Mobility with a = N^(-1/3) {mobility(rate_ex(n_cm, N**(-1/3))):.0f} cm^2/(V s)")
print(f"Mobility with a = (2 pi N)^(-1/3) "
      f"{mobility(rate_ex(n_cm, (2*np.pi*N)**(-1/3))):.0f} cm^2/(V s)")
print("Neglected effects for the example:")
print(f"Partial-wave/Born momentum cross-section: attractive {pw_mom[0]/sigma_m_bh(R0, eps0):.3f},"
      f" repulsive {pw_mom[1]/sigma_m_bh(R0, eps0):.3f}")
print(f"Partial-wave/Born total cross-section: attractive {pw_tot[0]/sigma_total(R0, eps0):.3f},"
      f" repulsive {pw_tot[1]/sigma_total(R0, eps0):.3f}")
print(f"Mobility with phonon rates added {mob_phonon:.0f} cm^2/(V s)")
print(f"Random potential over kT {rms_potential(n_cm)/kT:.2f}")
print(f"Degeneracy n/N_c {n_cm/N_c:.3f}; nonparabolicity E/gap {E0/gap:.4f}")
print(f"Donor binding {binding*1e3:.2f} meV; neutral donors {neutral:.2e} cm^-3")
print(f"Neutral-donor momentum rate (Born) over exclusion rate {neutral_share:.3f}")
print("finished without a failed check")
```

Running it gives:

```
Inputs (rough GaAs): m*/m_e 0.067, kappa 12.9, T 77 K
Ionised impurities N 1.0e+16, electrons n 2.0e+15 cm^-3
Phonon inputs: kappa_inf 10.9, LO energy 36 meV, K^2 0.0037
Deformation potential 8.0 eV, elastic constant 1.4e+11 Pa, gap 1.5 eV
kT 6.635 meV; energy E = 3kT 19.91 meV
Mean nearest-neighbour distance a 25.71 nm; simulated 25.75 nm
N^(-1/3) 46.42 nm; (2 pi N)^(-1/3) 25.15 nm
Debye length 48.63 nm; effective Bohr radius 10.19 nm
At 3kT: k 0.1871 nm^-1, v 3.233e+07 cm/s, R 2.804 nm
At 3kT: eps 3.020e-03, c 6.350e-03, k*R 0.525, k*a 4.81
Total cross-section 8154.4 nm^2; b_max 50.95 nm
Exponent aW/v 2.097; ceiling v/a 1.257e+13 s^-1
Total rate: W 2.636e+13, W_R 1.103e+13, slab simulation 1.103e+13 s^-1
Momentum rate, Brooks-Herring 7.679e+11 s^-1; all-centre simulation 7.691e+11
Momentum rate, exclusion 6.483e+11 s^-1; closest-centre simulation 6.496e+11
Momentum rate, total-rate formula misapplied 7.449e+11 s^-1
Momentum rate, reversed angular order 1.249e+11 s^-1
Weak-screening momentum rate at 3kT 7.213e+11 s^-1
exp(c)E1(c) 4.5170; ln(1/c)-gamma 4.4820
Equivalent cutoff b_eq 26.36 nm; half of N^(-1/3) 23.21 nm
Momentum rate over v/a at c = 100: 1.9804
Electron density where aW/v = 1 at 3kT: 4.18e+15 cm^-3
Sweep at N fixed; rates at 3kT in s^-1, mobilities in cm^2/(V s)
n(cm^-3)  aW/v      W         W_R       mob_BH  mob_excl  rms potential(meV)
1.0e+16  4.14e-01  5.21e+12  4.27e+12    43408   46353   4.13
2.0e+15  2.10e+00  2.64e+13  1.10e+13    29116   35043   6.17
1.0e+14  4.21e+01  5.29e+14  1.26e+13    18033   31513   13.05
1.0e+12  4.21e+03  5.29e+16  1.26e+13    11389   31335   41.26
1.0e+10  4.21e+05  5.29e+18  1.26e+13     8327   31333   130.49
Mobility, exclusion, weak-screening limit 31333 cm^2/(V s)
Mobility, Conwell-Weisskopf 33717 cm^2/(V s)
Mobility, example: exclusion 35043 cm^2/(V s) = 3.504 m^2/(V s)
Mobility, velocity sampling 34915 cm^2/(V s)
Mobility with a = N^(-1/3) 38807 cm^2/(V s)
Mobility with a = (2 pi N)^(-1/3) 34932 cm^2/(V s)
Neglected effects for the example:
Partial-wave/Born momentum cross-section: attractive 0.980, repulsive 0.830
Partial-wave/Born total cross-section: attractive 0.881, repulsive 0.816
Mobility with phonon rates added 25612 cm^2/(V s)
Random potential over kT 0.93
Degeneracy n/N_c 0.035; nonparabolicity E/gap 0.0133
Donor binding 5.48 meV; neutral donors 9.68e+14 cm^-3
Neutral-donor momentum rate (Born) over exclusion rate 0.036
finished without a failed check
```
